# Spin blocks of the Bethe-Salpeter Hamiltonian: exchange in singlets and triplets: test program

```python
# Result under test: for a closed shell without spin-orbit coupling (SOC), the
# Bethe-Salpeter (BSE) pair Hamiltonian splits into
#   singlet: D + 2 V - Wd      triplet (three times): D - Wd
# D  = quasiparticle pair energies, V(ia,jb) = (ia|v|jb) with bare Coulomb v,
# Wd(ia,jb) = (ij|W|ab) with static screened W; i,j occupied, a,b empty.
# Pair state |i s, a t> = a+(a t) a(i s)|0>; spin order: uu, ud, du, dd.
# Atomic units inside; energies are printed in eV unless marked otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from pyscf import gto, scf, ao2mo

EV = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
SPIN_SUM = np.array([1.0, 0.0, 0.0, 1.0])
r2 = np.sqrt(0.5)
# columns: singlet, then the three triplets
SPIN_BASIS = np.array([[r2, r2, 0, 0], [0, 0, 1, 0],
                       [0, 0, 0, 1], [r2, -r2, 0, 0]])


def spinful_pairs(pair, exchange, direct):
    return (np.kron(np.eye(4), pair - direct)
            + np.kron(np.outer(SPIN_SUM, SPIN_SUM), exchange))


def soc_pairs(l_occ, l_emp):
    """Pair matrix of the one-body operator sum_k sigma_k (i L_k)."""
    one_o, one_v, one_s = np.eye(l_occ.shape[1]), np.eye(l_emp.shape[1]), np.eye(2)
    total = 0
    for k in range(3):
        total = total + np.kron(np.kron(one_s, PAULI[k]),
                                np.kron(one_o, 1j * l_emp[k]))
        total = total - np.kron(np.kron(PAULI[k].T, one_s),
                                np.kron((1j * l_occ[k]).T, one_v))
    return total


def coupled_energies(a_block, b_block):
    """Positive frequencies with resonant-antiresonant coupling."""
    low = np.linalg.cholesky(a_block - b_block)
    return np.sqrt(np.linalg.eigvalsh(low.T @ (a_block + b_block) @ low))


# ---------- Test 1: many-electron operators, unscreened interaction ----------
rng = np.random.default_rng(7)
n, no = 4, 2
nv = n - no


def random_interaction(scale):
    b = rng.normal(size=(6, n, n)) * scale
    b = (b + b.transpose(0, 2, 1)) / 2
    return np.einsum('lpq,lrs->pqrs', b, b)


v = random_interaction(0.25)
h = rng.normal(size=(n, n)) * 0.2
h = (h + h.T) / 2 + np.diag([-2.0, -1.5, 0.8, 1.3])
l_soc = rng.normal(size=(3, n, n)) * 0.1
l_soc = l_soc - l_soc.transpose(0, 2, 1)

lower = np.array([[0.0, 1.0], [0.0, 0.0]])
annihilate = []
for m in range(2 * n):
    op = np.eye(1)
    for k in range(2 * n):
        op = np.kron(op, np.diag([1.0, -1.0]) if k < m
                     else lower if k == m else np.eye(2))
    annihilate.append(op)
ann = np.array(annihilate).reshape(2, n, 4**n, 4**n)
vacuum = np.zeros(4**n)
vacuum[0] = 1.0
ground = vacuum
for s in range(2):
    for i in range(no):
        ground = ann[s, i].T @ ground
singles = np.array([ann[t, no + a].T @ (ann[s, i] @ ground)
                    for s in range(2) for t in range(2)
                    for i in range(no) for a in range(nv)]).T
hop = [[sum(ann[s, p].T @ ann[s, q] for s in range(2)) for q in range(n)]
       for p in range(n)]


def apply_hamiltonian(vec):
    moved = [[hop[p][q] @ vec for q in range(n)] for p in range(n)]
    out = np.zeros_like(vec)
    for p in range(n):
        for q in range(n):
            out = out + h[p, q] * moved[p][q]
            inner = sum(v[p, q, r, s] * moved[r][s]
                        for r in range(n) for s in range(n))
            out = out + 0.5 * hop[p][q] @ inner
            for s in range(n):
                out = out - 0.5 * v[p, q, q, s] * moved[p][s]
    return out


def apply_soc(vec):
    out = np.zeros(vec.shape, complex)
    for s in range(2):
        for t in range(2):
            for p in range(n):
                for q in range(n):
                    c = 1j * (PAULI[:, s, t] @ l_soc[:, p, q])
                    out += c * (ann[s, p].T @ (ann[t, q] @ vec))
    return out


e_ground = ground @ apply_hamiltonian(ground[:, None])[:, 0]
many = singles.T @ apply_hamiltonian(singles) - e_ground * np.eye(4 * no * nv)
fock = (h + 2 * np.einsum('pqkk->pq', v[:, :, :no, :no])
        - np.einsum('pkkq->pq', v[:, :no, :no, :]))
pair = (np.kron(np.eye(no), fock[no:, no:])
        - np.kron(fock[:no, :no].T, np.eye(nv)))
V = v[:no, no:, :no, no:].reshape(no * nv, -1)
Vd = v[:no, :no, no:, no:].transpose(0, 2, 1, 3).reshape(no * nv, -1)
err_many = abs(many - spinful_pairs(pair, V, Vd)).max()
assert err_many < 1e-10
rotate = np.kron(SPIN_BASIS, np.eye(no * nv))
blocks = rotate.T @ many @ rotate
expected = np.kron(np.diag([1, 0, 0, 0]), pair + 2 * V - Vd)
expected = expected + np.kron(np.diag([0, 1, 1, 1]), pair - Vd)
err_blocks = abs(blocks - expected).max()
assert err_blocks < 1e-10

raise_spin = sum(ann[0, p].T @ ann[1, p] for p in range(n))
s_z = 0.5 * sum(ann[0, p].T @ ann[0, p] - ann[1, p].T @ ann[1, p]
                for p in range(n))
states = singles @ rotate
spin_squared = states.T @ (raise_spin.T @ (raise_spin @ states)
                           + s_z @ (s_z @ states) + s_z @ states)
assert np.allclose(spin_squared, np.kron(np.diag([0, 2, 2, 2]),
                                         np.eye(no * nv)), atol=1e-10)
many_soc = singles.T @ apply_soc(singles)
assert np.allclose(many_soc, soc_pairs(l_soc[:, :no, :no], l_soc[:, no:, no:]),
                   atol=1e-10)
mixing = (rotate.T @ many_soc @ rotate)[:no * nv, no * nv:]
assert abs(mixing).max() > 0.01     # SOC does connect singlet and triplet

# ---------- Test 2: numerical linear response with W different from v ----------
w = random_interaction(0.15)
levels = np.array([-1.5, -1.2, 1.0, 1.4])
rho0 = np.kron(np.eye(2), np.diag([1.0] * no + [0.0] * nv))


def interaction_field(rho):
    r = rho.reshape(2, n, 2, n)
    hartree = np.einsum('pqrs,asar->pq', v, r)
    screened_exchange = np.einsum('prsq,arbs->apbq', w, r).reshape(2*n, 2*n)
    return np.kron(np.eye(2), hartree) - screened_exchange


h_fixed = np.kron(np.eye(2), np.diag(levels)) - interaction_field(rho0)


def motion(rho):
    f = h_fixed + interaction_field(rho)
    return f @ rho - rho @ f


filled = np.diag(rho0) > 0.5
places = np.where(filled[:, None] != filled[None, :])
columns = []
for x, y in zip(*places):
    change = np.zeros_like(rho0)
    change[x, y] = 1e-2
    columns.append(((motion(rho0 + change) - motion(rho0 - change))
                    / 2e-2)[places])
response_roots = np.linalg.eigvals(np.array(columns).T)
assert abs(response_roots.imag).max() < 1e-7
model_gap = np.diag((levels[None, no:] - levels[:no, None]).ravel())
Wd = w[:no, :no, no:, no:].transpose(0, 2, 1, 3).reshape(no * nv, -1)
Wx = w[:no, no:, :no, no:].transpose(0, 3, 2, 1).reshape(no * nv, -1)
model_s = coupled_energies(model_gap + 2 * V - Wd, 2 * V - Wx)
model_t = coupled_energies(model_gap - Wd, -Wx)
formula_roots = np.concatenate([model_s, np.tile(model_t, 3)])
formula_roots = np.sort(np.concatenate([formula_roots, -formula_roots]))
err_motion = abs(np.sort(response_roots.real) - formula_roots).max()
assert err_motion < 1e-7


# ---------- Silane: Hartree-Fock, static RPA W, G0W0 gap shift, BSE ----------
def soc_integrals(mol):
    """Real antisymmetric L_k of the nuclear spin-orbit operator."""
    total = 0
    for atom in range(mol.natm):
        with mol.with_rinv_origin(mol.atom_coord(atom)):
            total = total - mol.atom_charge(atom) * mol.intor('int1e_prinvxp',
                                                              comp=3)
    return total * sc.fine_structure**2 / 4


def silane(bond, basis):
    c = bond / np.sqrt(3)
    corners = [(c, c, c), (c, -c, -c), (-c, c, -c), (-c, -c, c)]
    mol = gto.M(atom=[('Si', (0, 0, 0))] + [('H', x) for x in corners],
                basis=basis, unit='Angstrom', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    e, orb = mf.mo_energy, mf.mo_coeff
    size, o, core = len(e), mol.nelectron // 2, 5
    val = slice(core, o)
    eri = ao2mo.full(mf._eri, orb, compact=False).reshape([size] * 4)
    gaps = (e[None, o:] - e[:o, None]).ravel()
    k = len(gaps)
    v_all = eri[:o, o:, :o, o:].reshape(k, k)
    screen = np.linalg.inv(np.diag(gaps) / 4 + v_all)
    root = np.sqrt(gaps)
    squares, z = np.linalg.eigh(root[:, None] * (np.diag(gaps) + 4 * v_all) * root)
    omega = np.sqrt(squares)
    transition = np.sqrt(2) * root[:, None] * z / np.sqrt(omega)
    poles = e[:, None] + np.where(np.arange(size) < o, -1, 1)[:, None] * omega
    quasi = []
    for p in (o - 1, o):
        coupling = eri[p, :, :o, o:].reshape(size, k) @ transition
        energy = e[p]
        for _ in range(60):
            previous = energy
            energy = e[p] + np.sum(coupling**2 / (energy - poles))
        assert abs(energy - previous) < 1e-9
        quasi.append(energy)
    shift = (quasi[1] - quasi[0]) - (e[o] - e[o - 1])
    nval, nemp = o - core, size - o
    oo = eri[val, val, :o, o:].reshape(-1, k)
    vv = eri[o:, o:, :o, o:].reshape(-1, k)
    ov = eri[val, o:, :o, o:].reshape(-1, k)
    dim = nval * nemp

    def as_direct(t):
        return t.reshape(nval, nval, nemp, nemp).transpose(0, 2, 1, 3).reshape(dim, dim)

    bare_direct = as_direct(eri[val, val, o:, o:])
    direct = bare_direct - as_direct(oo @ screen @ vv.T)
    exchange = eri[val, o:, val, o:].reshape(dim, dim)
    screened_x = exchange - ov @ screen @ ov.T
    cross = screened_x.reshape(nval, nemp, nval, nemp).transpose(0, 3, 2, 1)
    gap = (e[None, o:] - e[val, None]).ravel() + shift
    e_s, x_s = np.linalg.eigh(np.diag(gap) + 2 * exchange - direct)
    e_t, x_t = np.linalg.eigh(np.diag(gap) - direct)
    return dict(mol=mol, orb=orb, e=e, o=o, val=val, total=mf.e_tot, size=size,
                quasi=quasi, gap=gap, V=exchange, Wd=direct, bare=bare_direct,
                Vscr=screened_x, Wx=cross.reshape(dim, dim), eS=e_s, xS=x_s,
                eT=e_t, xT=x_t, omega=omega, nval=nval, nemp=nemp,
                Moo=(oo @ transition).reshape(nval, nval, k),
                Mvv=(vv @ transition).reshape(nemp, nemp, k))


BOND, STEP = 1.48, 0.03
BASIS = {'Si': 'aug-cc-pvdz', 'H': 'cc-pvdz'}
R = silane(BOND, BASIS)
ES, ET = R['eS'][0], R['eT'][0]
split = ES - ET
xS, xT = R['xS'][:, 0], R['xT'][:, 0]
bound_low, bound_high = 2 * xS @ R['V'] @ xS, 2 * xT @ R['V'] @ xT
assert np.linalg.eigvalsh(R['V']).min() > -1e-10
assert bound_low - 1e-9 <= split <= bound_high + 1e-9
gS = int(np.sum(R['eS'] < ES + 1e-5))
gT = int(np.sum(R['eT'] < ET + 1e-5))

# Brightness from explicit spins against the singlet formula
o, val = R['o'], R['val']
dip = np.einsum('xpq,pi,qa->xia', R['mol'].intor('int1e_r'),
                R['orb'][:, val], R['orb'][:, o:]).reshape(3, -1)
f_singlet = 2 / 3 * ES * 2 * np.sum((dip @ R['xS'][:, :gS])**2)
H_spin = spinful_pairs(np.diag(R['gap']), R['V'], R['Wd'])
dip_spin = np.array([np.kron(SPIN_SUM, d) for d in dip])
e_spin, x_spin = np.linalg.eigh(H_spin)
f_spin = 2 / 3 * e_spin * np.sum((dip_spin @ x_spin)**2, axis=0)
assert f_spin[:3 * gT].sum() < 1e-10
assert abs(f_spin[abs(e_spin - ES) < 1e-5].sum() - f_singlet) < 1e-6

# Spin-orbit coupling: check the integrals on one p Gaussian, then apply
width = 0.8
probe = gto.M(atom='H 0 0 0', basis={'H': [[1, [width, 1.0]]]}, spin=1, verbose=0)
l_probe = soc_integrals(probe)
p_levels = np.linalg.eigvalsh(sum(np.kron(PAULI[k], 1j * l_probe[k])
                                  for k in range(3)))
inverse_cube = (quad(lambda r: r * np.exp(-2 * width * r * r), 0, 12)[0]
                / quad(lambda r: r**4 * np.exp(-2 * width * r * r), 0, 12)[0])
p_split = 1.5 * sc.fine_structure**2 / 2 * inverse_cube
assert abs((p_levels[-1] - p_levels[0]) / p_split - 1) < 1e-6
l_mo = np.einsum('kpq,pi,qj->kij', soc_integrals(R['mol']), R['orb'], R['orb'],
                 optimize=True)
e_soc, x_soc = np.linalg.eigh(H_spin + soc_pairs(l_mo[:, val, val],
                                                l_mo[:, o:, o:]))
fine_width = e_soc[3 * gT - 1] - e_soc[0]
f_soc = 2 / 3 * e_soc * np.sum(abs(dip_spin @ x_soc)**2, axis=0)
borrowed = f_soc[:3 * gT].sum()
manifold = np.kron(SPIN_BASIS[:, :1], R['xS'][:, :gS])
chosen = np.argsort(np.sum(abs(manifold.T @ x_soc)**2, axis=0))[-gS:]
singlet_part = np.einsum('s,spn->pn', SPIN_BASIS[:, 0],
                         x_soc[:, chosen].reshape(4, -1, gS))
triplet_weight = 1 - np.mean(np.sum(abs(singlet_part)**2, axis=0))

# Coupling to antiresonant pairs, and the error of screening the exchange
gap_matrix = np.diag(R['gap'])
full_s = coupled_energies(gap_matrix + 2 * R['V'] - R['Wd'],
                          2 * R['V'] - R['Wx'])[0]
full_t = coupled_energies(gap_matrix - R['Wd'], -R['Wx'])[0]
wrong_s = np.linalg.eigvalsh(gap_matrix + 2 * R['Vscr'] - R['Wd'])[0]


def dynamical_shift(x, energy):
    """First-order change when screening is given its finite response time."""
    amp = x.reshape(R['nval'], R['nemp'])
    hole = np.einsum('ijm,jb->ibm', R['Moo'], amp)
    electron = np.einsum('ia,abm->ibm', amp, R['Mvv'])
    product = 2 * hole * electron
    static = np.sum(product / R['omega'])
    assert abs(static - x @ (R['bare'] - R['Wd']) @ x) < 1e-8
    delay = R['gap'].reshape(R['nval'], R['nemp'])[:, :, None] - energy
    return np.sum(product / (R['omega'] + delay)) - static


dyn_s, dyn_t = dynamical_shift(xS, ES), dynamical_shift(xT, ET)

# Zero-point breathing: all four H atoms move along their bonds
short, long = silane(BOND - STEP, BASIS), silane(BOND + STEP, BASIS)
d = STEP / BOHR
stiffness = (short['total'] + long['total'] - 2 * R['total']) / d**2
mass = 4 * (sc.physical_constants['proton-electron mass ratio'][0] + 1)
frequency = np.sqrt(stiffness / mass)
spread = np.sqrt(1 / (2 * mass * frequency))
slope_s = (long['eS'][0] - short['eS'][0]) / (2 * d)
slope_split = slope_s - (long['eT'][0] - short['eT'][0]) / (2 * d)
big = silane(BOND, 'aug-cc-pvdz')


def show(label, value, unit='eV', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}')


print(f'Largest error, many-electron pair matrix: {err_many:.1e} Hartree')
print(f'Largest error, singlet/triplet blocks: {err_blocks:.1e} Hartree')
print(f'Largest error, linear-response roots: {err_motion:.1e} Hartree')
print('Eigenvalues of exchange spin matrix:',
      np.round(np.linalg.eigvalsh(np.outer(SPIN_SUM, SPIN_SUM)), 6) + 0.0)
show('Si-H bond length', BOND, 'angstrom', 2)
print('Basis functions:', R['size'], '; spatial pairs:', len(R['gap']))
show('Hartree-Fock gap', (R['e'][o] - R['e'][o - 1]) * EV)
show('G0W0 highest occupied level', R['quasi'][0] * EV)
show('G0W0 lowest empty level', R['quasi'][1] * EV)
show('G0W0 gap', (R['quasi'][1] - R['quasi'][0]) * EV)
show('Lowest singlet E_S', ES * EV)
show('Lowest triplet E_T', ET * EV)
show('Splitting E_S - E_T', split * EV)
show('Lower bound 2<V> in singlet state', bound_low * EV)
show('Upper bound 2<V> in triplet state', bound_high * EV)
print('Orbital degeneracy, singlet and triplet:', gS, gT)
for name, x in (('singlet', xS), ('triplet', xT)):
    show(f'Mean pair energy <D>, {name}', x @ (R['gap'] * x) * EV)
    show(f'Screened attraction <Wd>, {name}', x @ R['Wd'] @ x * EV)
    show(f'Unscreened attraction, {name}', x @ R['bare'] @ x * EV)
show('Singlet oscillator strength, whole level', f_singlet, '(no unit)')
print(f'Triplet oscillator strength, no SOC: {f_spin[:3*gT].sum():.1e} (no unit)')
show('Splitting if exchange were wrongly screened', (wrong_s - ET) * EV)
show('SOC width of lowest triplet level', fine_width * EV * 1000, 'meV', 3)
print(f'Triplet weight in lowest singlet with SOC: {triplet_weight:.2e} (no unit)')
print(f'Oscillator strength borrowed by triplet: {borrowed:.2e} (no unit)')
show('Antiresonant coupling shift, singlet', (full_s - ES) * EV)
show('Antiresonant coupling shift, triplet', (full_t - ET) * EV)
show('Splitting with antiresonant coupling', (full_s - full_t) * EV)
show('Dynamical screening shift, singlet', dyn_s * EV)
show('Dynamical screening shift, triplet', dyn_t * EV)
print('Basis functions in larger basis:', big['size'])
show('Larger basis E_S', big['eS'][0] * EV)
show('Larger basis E_T', big['eT'][0] * EV)
show('Larger basis splitting', (big['eS'][0] - big['eT'][0]) * EV)
show('Breathing quantum', frequency * EV)
show('Zero-point rms bond change', spread * BOHR, 'angstrom')
show('Zero-point rms change of E_S', abs(slope_s) * spread * EV)
show('Zero-point rms change of splitting', abs(slope_split) * spread * EV)
show('Thermal energy kT at 300 K', sc.k * 300 / sc.e)
print('verified')
```

Output:

```
Largest error, many-electron pair matrix: 8.9e-16 Hartree
Largest error, singlet/triplet blocks: 8.9e-16 Hartree
Largest error, linear-response roots: 1.2e-14 Hartree
Eigenvalues of exchange spin matrix: [0. 0. 0. 2.]
Si-H bond length: 1.48 angstrom
Basis functions: 47 ; spatial pairs: 152
Hartree-Fock gap: 15.0427 eV
G0W0 highest occupied level: -12.9370 eV
G0W0 lowest empty level: 1.7402 eV
G0W0 gap: 14.6772 eV
Lowest singlet E_S: 9.9964 eV
Lowest triplet E_T: 9.3989 eV
Splitting E_S - E_T: 0.5975 eV
Lower bound 2<V> in singlet state: 0.3611 eV
Upper bound 2<V> in triplet state: 1.3601 eV
Orbital degeneracy, singlet and triplet: 3 3
Mean pair energy <D>, singlet: 14.9466 eV
Screened attraction <Wd>, singlet: 5.3113 eV
Unscreened attraction, singlet: 5.6113 eV
Mean pair energy <D>, triplet: 16.0562 eV
Screened attraction <Wd>, triplet: 6.6573 eV
Unscreened attraction, triplet: 7.2882 eV
Singlet oscillator strength, whole level: 0.4647 (no unit)
Triplet oscillator strength, no SOC: 8.9e-30 (no unit)
Splitting if exchange were wrongly screened: 0.5127 eV
SOC width of lowest triplet level: 13.116 meV
Triplet weight in lowest singlet with SOC: 2.37e-04 (no unit)
Oscillator strength borrowed by triplet: 3.45e-05 (no unit)
Antiresonant coupling shift, singlet: -0.0151 eV
Antiresonant coupling shift, triplet: -0.0426 eV
Splitting with antiresonant coupling: 0.6250 eV
Dynamical screening shift, singlet: -0.0575 eV
Dynamical screening shift, triplet: -0.1663 eV
Basis functions in larger basis: 63
Larger basis E_S: 9.7773 eV
Larger basis E_T: 9.2242 eV
Larger basis splitting: 0.5531 eV
Breathing quantum: 0.2911 eV
Zero-point rms bond change: 0.0422 angstrom
Zero-point rms change of E_S: 0.1626 eV
Zero-point rms change of splitting: 0.1027 eV
Thermal energy kT at 300 K: 0.0259 eV
verified
```
